# Quality factor of a phonon cavity when each mirror gains a bilayer

## Problem

A phonon cavity consists of a spacer between two equal mirrors. Longitudinal sound travels along the normal to the layers, and no layer absorbs. At the design angular frequency $\omega_0$ each mirror layer is a quarter wave thick, and the spacer is $m$ half waves thick, with $m$ a positive integer. The acoustic impedance of a material is $Z=\rho c$, with density $\rho$ and sound speed $c$.

The spacer is made of the material H with the higher impedance $Z_H$. Each mirror has $N$ bilayers. Counted outward from the spacer, a bilayer is a layer of the material L with impedance $Z_L$, then a layer of H. Beyond each mirror lies a half-space of impedance $Z_s$. Let

$$r=\frac{Z_H}{Z_L}>1,\qquad s=\frac{Z_s}{Z_H}.$$

(a) Show that for $r=1.184$ and high finesse, one more bilayer on each mirror multiplies the quality factor $Q$ by about 1.40.

(b) Find $Q$ itself for a GaAs/AlAs cavity at 20 GHz with $m=1$, $N=20$ and GaAs on both sides.

(c) Find what changes if one mirror alone grows, or if the top surface is free.

## First estimate by scaling

Let the fields vary as $e^{-i\omega t}$. Let $v$ be the velocity and $F$ minus the stress, so that $F$ is the force per area exerted on the material to the right. Newton's law and Hooke's law give $F'=i\omega\rho v$ and $v'=i\omega F/(\rho c^2)$. A wave moving right then has $F=Zv$, and a wave moving left has $F=-Zv$. Adding the two in a layer of thickness $d$ and phase $\theta=\omega d/c$ gives

$$v(0)=v(d)\cos\theta-\frac{iF(d)}{Z}\sin\theta,\qquad F(0)=F(d)\cos\theta-iZv(d)\sin\theta .$$

If the structure behind the layer presents the load $Z_{\rm load}=F(d)/v(d)$, the layer presents

$$Z_{\rm in}=\frac{F(0)}{v(0)}=Z\,\frac{Z_{\rm load}\cos\theta-iZ\sin\theta}{Z\cos\theta-iZ_{\rm load}\sin\theta}. \tag{1}$$

For a quarter wave, $\theta=\pi/2$ and $Z_{\rm in}=Z^2/Z_{\rm load}$. An H layer turns a load $Z_{\rm load}$ into $Z_H^2/Z_{\rm load}$. The L layer in front of it turns this into $Z_L^2Z_{\rm load}/Z_H^2=Z_{\rm load}/r^2$. Each bilayer therefore divides the impedance by $r^2$. In units of $Z_H$, the spacer sees

$$z_N=s\,r^{-2N}. \tag{2}$$

A small $z_N$ means that the mirror acts almost as a free surface: large velocity, little force. If $a$ and $b$ are the velocity amplitudes of the incident and reflected waves, then $z_N=(a-b)/(a+b)$, so $b/a=(1-z_N)/(1+z_N)$. The reflected fraction of the energy is $R=(b/a)^2$, and the lost fraction is

$$1-R=\frac{4z_N}{(1+z_N)^2}\approx4z_N .$$

High finesse means $z_N\ll1$.

Suppose now that the energy sits in the spacer alone. A round trip covers $2m$ half waves, which takes $m$ periods, or $2\pi m/\omega_0$. In that time the fraction $2(1-R)\approx8z_N$ escapes through the two mirrors. Since $Q$ is $\omega_0$ times the stored energy divided by the power lost,

$$Q_{\rm est}=\frac{2\pi m}{8z_N}=\frac{\pi m}{4s}\,r^{2N}. \tag{3}$$

Adding a bilayer to each mirror multiplies this by $r^2=1.184^2=1.4019$. The weak point is the assumption about the energy. With an impedance contrast of only 18%, sound enters many layers before it turns back, and an added bilayer might change the stored energy as well as the leak.

## Solution from the layer equations

The mode of an open cavity has outgoing waves outside and a complex frequency with negative imaginary part. Its energy decays as $e^{-2|{\rm Im}\,\omega|t}$, and

$$Q=\frac{{\rm Re}\,\omega}{2|{\rm Im}\,\omega|}.$$

The outer load remains $s$ at a complex frequency, because an outgoing wave still has $F=Z_sv$. The phase of each quarter-wave layer becomes

$$\theta=\frac{\pi}{2}\frac{\omega}{\omega_0}=\frac{\pi}{2}+x,\qquad x=\frac{\pi}{2}\,\frac{\omega-\omega_0}{\omega_0}.$$

The number $x$ is small, but so is $z_N$, and terms linear in $x$ must be kept beside it.

### One bilayer

To first order, $\cos\theta=-x$ and $\sin\theta=1$. All impedances are in units of $Z_H$. For an H layer with load $z$, equation (1), with numerator and denominator multiplied by $i$, gives the impedance $\zeta=(1-izx)/(z-ix)$. Its inverse is more convenient:

$$y=\frac1\zeta=\frac{z-ix}{1-izx}\approx(z-ix)(1+izx)\approx z-ix(1-z^2).$$

The L layer has impedance $1/r$ and load $\zeta$. The same steps, followed by division of numerator and denominator by $\zeta$, give

$$z'=\frac1r\,\frac{y/r-ix}{1-ixy/r}\approx\frac{y}{r^2}-\frac{ix}{r}+\frac{ixy^2}{r^3}.$$

Insert $y$. In the last term $y^2$ may be replaced by $z^2$, since the term already contains $x$. The terms in $-ix$ are $1/r^2+1/r=(1+r)/r^2$, and those in $+ixz^2$ are $1/r^2+1/r^3=(1+r)/r^3$. Hence

$$z'=\frac{z}{r^2}-ix\,\frac{1+r}{r^2}\left(1-\frac{z^2}{r}\right). \tag{4}$$

### The whole mirror

Start from the load $s$ and add bilayers inward. Write the impedance after $k$ of them as $z_k(x)=s\,r^{-2k}-ixT_k$, with $T_0=0$. Equation (4) then requires

$$T_{k+1}=\frac{T_k}{r^2}+\frac{1+r}{r^2}\left(1-s^2r^{-4k-1}\right).$$

The contribution of step $k$ is divided by $r^2$ in each of the $N-1-k$ later steps, so

$$T_N=\frac{1+r}{r^2}\sum_{k=0}^{N-1}r^{-2(N-1-k)}\left(1-s^2r^{-4k-1}\right).$$

Both parts contain the geometric sum $G=\sum_{j=0}^{N-1}r^{-2j}=(1-r^{-2N})/(1-r^{-2})$. The first part is $G$ itself. In the second, the powers combine to $r^{-2(N-1)-2k-1}=r^{1-2N}r^{-2k}$, which sums to $s^2r^{1-2N}G$. The prefactor gives

$$\frac{1+r}{r^2}\,G=\frac{(1+r)(1-r^{-2N})}{r^2-1}=\frac{1-r^{-2N}}{r-1}.$$

Therefore

$$T_N=\frac{(1-r^{-2N})(1-s^2r^{1-2N})}{r-1}\;\longrightarrow\;\frac1{r-1}\quad(N\to\infty). \tag{5}$$

### The spacer

The spacer has total phase $m\pi+2mx$. Measure $y_s$ from its centre. By symmetry the velocity is even or odd in $y_s$. With $k=\omega/c$ in H, and with force in units of $Z_H$ times velocity, $v'=ikF$. The even solution is $v=\cos ky_s$, $F=i\sin ky_s$; the odd one is $v=\sin ky_s$, $F=-i\cos ky_s$. At the right edge the phase is $m\pi/2+mx$. For even $m$ the even solution gives $F/v=i\tan(mx)$. For odd $m$ the odd solution gives $-i\cot(m\pi/2+mx)=i\tan(mx)$ as well. The other parity gives a very large $F/v$ near $x=0$ and cannot match a small $z_N$.

Matching to the mirror, with $\tan(mx)\approx mx$, gives

$$s\,r^{-2N}-ixT_N=imx\quad\Rightarrow\quad x=-\,\frac{i\,s\,r^{-2N}}{m+T_N}. \tag{6}$$

The negative imaginary value confirms decay. From the definition of $x$, $|{\rm Im}\,\omega|=2\omega_0|x|/\pi$, while ${\rm Re}\,\omega=\omega_0$ to this order. So $Q=\pi/(4|x|)$, or

$$Q_N=\frac{\pi}{4s}\,(m+T_N)\,r^{2N}. \tag{7}$$

One more bilayer on each mirror gives

$$\frac{Q_{N+1}}{Q_N}=r^2\,\frac{m+T_{N+1}}{m+T_N}\;\longrightarrow\;r^2=1.4019. \tag{8}$$

This answers (a). The limit does not depend on $m$ or $s$, provided $s$ is not zero and both stay fixed as the mirrors grow. How soon it is reached does depend on $s$: by (5), $s^2r^{1-2N}$ must be small as well as $z_N$. For $m=1$, $s=10$ and $N=20$, $z_N$ is only 0.012, yet the ratio is still 1.47.

### Numbers for part (b)

With GaAs outside, $s=1$, and the outermost GaAs quarter wave merges with the half-space. For $N=20$, $r^{40}=859.15$ and $T_{20}=5.4210$, so

$$Q_{20}=\frac{\pi}{4}(1+5.4210)(859.15)=4333 .$$

With $T_{21}=5.4249$, equation (8) gives $1.4019\times6.4249/6.4210=1.4027$, and $Q$ rises to 6078. The energy lifetime for $N=20$ is $Q/\omega_0=34.5$ ns.

Solving the layer equations numerically for the complex frequency, with no expansion in $x$, gives a $Q_{20}$ that differs from (7) by a relative $1.1\times10^{-5}$. The frequency divided by the full width at half maximum of the computed transmission peak is also 4333, so this $Q$ is the one that a linewidth measurement on the ideal structure would give.

## Comparison of the two

For $N=20$, $z_N=1.164\times10^{-3}$, and the estimate (3) gives $Q_{\rm est}=\pi/(4z_N)\approx675$. It is too small by the factor $m+T_N=6.42$, yet its ratio of 1.4019 is nearly right.

The missing factor is energy stored in the mirrors. To see this, take the nearly closed mode at $\omega_0$ and let $V$ be the velocity amplitude at the inner face of an L layer, where the force nearly vanishes. A quarter wave farther out the velocity vanishes and the force is $Z_LV$. After the following H layer the velocity is $Z_LV/Z_H=V/r$. The amplitude thus falls by $r$ per bilayer.

A quarter-wave layer whose largest velocity is $V$ holds, per area, the energy $\tfrac14\rho V^2d=\tfrac14ZV^2t_q$, where $t_q=d/c$ is the same for all the layers. The H layer of the bilayer holds $\tfrac14Z_H(V/r)^2t_q$, which is $1/r$ times the energy of its L partner. With $V_0$ the velocity at the spacer edge, a thick mirror holds

$$\frac{Z_LV_0^2t_q}{4}\left(1+\frac1r\right)\sum_{j=0}^{\infty}r^{-2j}
=\frac{Z_LV_0^2t_q}{4}\,\frac{r}{r-1}
=\frac{Z_HV_0^2t_q}{4}\,\frac{1}{r-1}.$$

The spacer holds $2m$ quarter waves of $\tfrac14Z_HV_0^2t_q$ each. Two mirrors and spacer together hold $m+1/(r-1)$ times as much as two quarter waves of spacer, which is the limit of the bracket in (7). For $m=1$ the spacer contains only $1/6.43$, or about 16%, of the energy.

The scaling argument succeeds for the ratio because this large mirror energy saturates. Once the field has died away inside the mirror, another bilayer adds hardly any energy but still divides the leak by $r^2$. By (5), $T_N$ differs from its limit by terms of order $r^{-2N}$, so the ratio approaches $r^2$ at that rate. The layer equations give:

| Bilayers per mirror | Ratio of $Q$ |
|---|---|
| 5 to 6 | 1.5374 |
| 10 to 11 | 1.4258 |
| 20 to 21 | 1.4027 |
| 30 to 31 | 1.4019 |

The excess over 1.4019 falls from 0.1355 to 0.0239 between the first two rows, a factor of 5.7. The leading law predicts $r^{10}=859.15^{1/4}=5.4$. At five bilayers the value 1.40 is a poor guide, because by (5) $T_N$ is still well below its limit and grows noticeably with each added bilayer. There $z_N\approx0.18$ is not small, and (8) itself is only approximate: it gives 1.565 in place of 1.537.

## Unequal mirrors and a free surface

For part (c), let the two ends present $z_1$ and $z_2$. For small $z$ each reflection multiplies the velocity amplitude by $(1-z)/(1+z)\approx1-2z$. A wave must reproduce itself after a round trip:

$$(1-2z_1)(1-2z_2)\,e^{2i(m\pi+2mx)}=1 .$$

Since $e^{2\pi im}=1$, the first-order terms give $-2(z_1+z_2)+4imx=0$, or $z_1+z_2=2imx$. Inserting $z_j=s_jr^{-2N_j}-ixT_j$ for each end yields

$$|x|=\frac{s_1r^{-2N_1}+s_2r^{-2N_2}}{2m+T_1+T_2}. \tag{9}$$

If one of two equal mirrors gains a bilayer, one of two equal leaks is divided by $r^2$. At large $N$ the quality factor grows by

$$\frac{2}{1+r^{-2}}=1.1673,$$

which agrees with the ratio computed from the layer equations at $N=30$. For equal mirrors the factor 1.40 therefore needs both to grow. If one mirror leaks much more than the other, a bilayer added to the leakier one alone already gives nearly 1.40.

A free top surface carries no force, so $s_2=0$ and the upper leak vanishes. For $N=20$ the layer equations give $Q=8670.5$, or 2.001 times the value with two outlets. Adding a bilayer to each mirror then multiplies $Q$ by 1.4025. According to (9), at large $N$ this gain comes from the lower mirror; the upper one affects $Q$ only through the stored energy.

## The model beside a real GaAs/AlAs cavity

GaAs/AlAs multilayers are an established system for phonon cavities at tens of gigahertz and above. The example uses rough densities of 5320 and 3760 kg/m³ and a rough GaAs sound speed of 4730 m/s; the AlAs speed, 5652 m/s, follows from the given $r$. The value of $Q$ is very sensitive to this ratio, because $r$ enters (7) as $r^{2N}$: for $N=20$, a change of $r$ by 1% changes $Q$ by roughly 30 to 40%. Uncertainty of a few percent in the elastic constants therefore matters. With $r=1.164$, $Q_{20}$ would be about 2400 and the ratio 1.356; with $r=1.187$, they would be about 4700 and 1.410. The digits of 4333 belong to the model with $r=1.184$, not to a real crystal. The quarter waves are 59.1 nm of GaAs and 70.7 nm of AlAs. If the top of the sample is free, $Q$ doubles as above. Making all AlAs layers 1% too thick lowers the frequency by 0.456%, about twenty linewidths, but leaves the ratio at 1.4027. In 20 samples with independent random errors of $-1$, 0 or $+1$ monolayer in each mirror layer, it stayed between 1.4024 and 1.4027; in 200 samples the lowest value was 1.4019. Such errors move the frequency itself by about three linewidths (root mean square). For a spot of radius 10 µm, sideways wave numbers near 2 divided by the radius spread the frequency by about 0.15 of a linewidth if coupling to shear waves is ignored (0.12 if every layer is given the GaAs speed, but 46% of the energy sits in the faster AlAs). That coupling, with the cubic elasticity of the crystals ($c_{12}$ and $c_{44}$ near 54 and 59 GPa for GaAs, 57 and 59 GPa for AlAs), raises the spread to roughly a third of a linewidth for sideways wave vectors along a cube axis. The fraction grows with $Q$. The coupling also lets some sound leave as shear waves. At this sideways wave number and for two outlets, that lowers $Q$ by about 1 to 1.6%, depending on the shear constants, and the ratio by less than 1%. With a free top the effect depends strongly on the elastic constants used: plausible values lower $Q$ by anything from a fraction of a percent to about 5%, and can shift the ratio by about 5% in either direction.

The assumption most at risk is zero absorption. A single-relaxation-time estimate with GaAs values and a Grüneisen parameter of 1 gives a rough lower limit, not a strict bound, for the $Q$ due to damping alone. At 10 K it is of order $10^7$, far above 4333, and the ratio stays at 1.402. At 300 K it is only about 430; if damping were that strong, the ratio would drop to 1.03. This is the worst case of a rough model, not a prediction, but it shows that the lossless result cannot be presumed at room temperature. Scattering by rough interfaces into other directions and polarizations has not been estimated, and it too would reduce the gain. The numerical output lists the remaining values.

## Computed results

```
impedance ratio r                      1.184
limit r^2                              1.4019
frequency                              20.0 GHz
GaAs density (rough)                   5320 kg/m3
AlAs density (rough)                   3760 kg/m3
GaAs sound speed (rough)               4730 m/s
AlAs sound speed (from r)              5652 m/s
GaAs quarter-wave layer                59.1 nm
AlAs quarter-wave layer                70.7 nm
GaAs half-wave spacer                  118.2 nm
bilayers per mirror N                  20
r^(2N)                                 859.15
mirror input impedance z_N             1.1639e-03
mirror transmission 1-R                4.6450e-03
finesse pi sqrt(R)/(1-R)               674.8
T_N                                    5.4210
T_(N+1)                                5.4249
limit of T_N, 1/(r-1)                  5.4348
Q, N=20, formula                       4332.7
Q, N=20, layer equations               4332.8
Q, N=20, transmission linewidth        4332.7
Q, N=21, formula                       6077.6
Q, N=21, layer equations               6077.6
relative error of formula, N=20        1.1e-05
energy lifetime, N=20                  34.5 ns
Q ratio, N= 5 to  6                  1.5374
Q ratio, N=10 to 11                  1.4258
Q ratio, N=20 to 21                  1.4027
Q ratio, N=30 to 31                  1.4019
shift of ratio, N=20 to N=30           -8.3e-04
one mirror only: limit                 1.1673
one mirror only: computed, N=30        1.1673
dual layer order: Q ratio, N=30        1.4019
free top: Q, N=20                      8670.5
free top: Q / Q with two outlets       2.0011
free top: Q ratio, N=20 to 21          1.4025
AlAs 1% thick: frequency shift         -0.456 %
AlAs 1% thick: Q, N=20                 4331.4
AlAs 1% thick: Q ratio                 1.4027
monolayer thickness (rough)            0.283 nm
random errors: mean Q, 20 samples      4328.1
random errors: lowest Q ratio          1.4024
random errors: highest Q ratio         1.4027
spot radius (rough)                    10.0 um
diffraction spread / linewidth         0.123
GaAs shear speed (rough)               3300 m/s
Grueneisen number (rough)              1.0
lowest damping Q at 10 K               9.0e+06
lowest damping Q at 300 K              432
Q ratio with that damping, 10 K        1.4024
Q ratio with that damping, 300 K       1.0268
```
